\section*{Splitting of X1 and the valence-band gap from germanium-like to GaAs}

\section*{Question}

I am using a local empirical pseudopotential for the fcc lattice with two atoms per cell, without spin--orbit coupling. The symmetric form factors of germanium and GaAs are practically the same in the old rounded sets, so I keep them and the lattice constant fixed and multiply only the antisymmetric form factors by a number $\lambda$. At $\lambda=0$ the crystal is germanium-like, and at $\lambda=1$ it is GaAs.

At the point X the diamond crystal has twofold levels called X1, one pair in the valence band and one in the conduction band. Each should split into X1 and X3. My estimate was this: the plane waves $(0,0,1)$ and $(0,0,-1)$, in units of $2\pi/a$, are coupled by $i\lambda V_A(4)$, so the splitting should be $2\lambda V_A(4)$, which is $0.05$ hartree at $\lambda=1$. Diagonalizing a larger matrix gives something quite different, and the two pairs do not even behave alike.

What sets the two splittings? And does the gap inside the valence band, between bands 1 and 2, open as soon as $\lambda$ is nonzero?

\section*{Answer}

Your matrix element is right, but the X1 states also contain the waves $(\pm1,\pm1,0)$, and through them $V_A(3)$ enters at the same order in $\lambda$. Six plane waves can be solved by hand and show how the two form factors combine. The gap question has two answers, because a gap at X and a gap in the whole zone are different things.

\subsection*{The potential and the names of the levels}

Put the origin midway between two neighbouring atoms, at $\pm\boldsymbol\tau$ with $\boldsymbol\tau=(a/8)(1,1,1)$. Let $v_+(G)$ and $v_-(G)$ be the Fourier components of the potentials of the atoms at $+\boldsymbol\tau$ and $-\boldsymbol\tau$. Then
\begin{align}
V(\mathbf G)&=v_+e^{-i\mathbf G\cdot\boldsymbol\tau}+v_-e^{i\mathbf G\cdot\boldsymbol\tau}\nonumber\\
&=V_S\cos(\mathbf G\cdot\boldsymbol\tau)+iV_A\sin(\mathbf G\cdot\boldsymbol\tau),
\end{align}
with $V_S=v_++v_-$ and $V_A=v_--v_+$. I replace $V_A$ by $\lambda V_A$. At $\mathbf r=\boldsymbol\tau$ the antisymmetric part sums to
\begin{equation}
\sum_{\mathbf G} i\lambda V_A\sin(\mathbf G\cdot\boldsymbol\tau)\,e^{i\mathbf G\cdot\boldsymbol\tau}
=-\lambda\sum_{\mathbf G} V_A\sin^2(\mathbf G\cdot\boldsymbol\tau),
\end{equation}
since the terms with $\sin\cos$ are odd in $\mathbf G$ and cancel. For positive $V_A$ this is negative: the site $+\boldsymbol\tau$ is the more attractive one, the anion.

Take X at $\mathbf k=(2\pi/a)(0,0,1)$. The fourfold rotoreflection $S:(x,y,z)\to(y,-x,-z)$, centred on an atom, is a symmetry for every $\lambda$. Moving its centre from $+\boldsymbol\tau$ to $-\boldsymbol\tau$ adds the translation $2(S\boldsymbol\tau-\boldsymbol\tau)=-(a/2)(0,1,1)$, whose Bloch phase at X is $-1$. A state that is even under $S$ about the anion is therefore odd about the cation, and must vanish at the cation. Of the two states in each doublet, this one is X1 with the origin on the anion. X3 is odd about the anion and vanishes there. Had the origin been put on the cation, the two names would be exchanged.

\subsection*{Why the levels coincide at $\lambda=0$}

Consider the line X--W, now written as $\mathbf k=(2\pi/a)(1,t,0)$ with $0\le t\le\frac12$. Its end $t=0$ is equivalent to the X point above. Diamond is symmetric under inversion about the origin and under twofold rotations about the cube axes through an atom. Their products are two glide reflections,
\begin{align}
m_x:&\ (x,y,z)\to(-x,\,y-\tfrac a4,\,z-\tfrac a4),\\
m_z:&\ (x,y,z)\to(x-\tfrac a4,\,y-\tfrac a4,\,-z).
\end{align}
Both preserve $\mathbf k$ up to a reciprocal lattice vector: $m_x$ reverses $k_x$, a change of $(2\pi/a)(2,0,0)$. Applying them in the two orders gives
\begin{align}
m_xm_z:&\ (\tfrac a4-x,\,y-\tfrac a2,\,-z-\tfrac a4),\\
m_zm_x:&\ (-x-\tfrac a4,\,y-\tfrac a2,\,\tfrac a4-z).
\end{align}
The results differ by the translation $(a/2)(1,0,-1)$, with Bloch phase $-1$. On these Bloch states the glides anticommute. If a level were single, its state would be multiplied by nonzero numbers $\mu$ and $\nu$ under the glides, and $\mu\nu=-\nu\mu$ would be impossible. Hence each level on X--W is at least twofold.

The rotations leave each sublattice in place, while inversion exchanges the sublattices. The antisymmetric potential therefore changes sign under both glides, and the argument fails for $\lambda\ne0$.

The upper valence pair at X, called X5 in GaAs, survives for another reason. Let $C_x,C_y,C_z$ be twofold rotations about axes through an atom and $\sigma$ the mirror exchanging $x$ and $y$. They remain symmetries, and
\begin{equation}
C_x\sigma=\sigma C_y=\sigma C_xC_z .
\end{equation}
On states with $C_z=-1$, $C_x$ and $\sigma$ anticommute, so these levels stay twofold. X1 and X3 have $C_z=S^2=+1$ and are not protected.

\subsection*{How the splitting depends on $\lambda$}

Inversion about the origin turns $\lambda$ into $-\lambda$ and exchanges the two sites. If the names stay tied to the site $+\boldsymbol\tau$, it also exchanges X1 and X3:
\begin{equation}
E_{X1}(-\lambda)=E_{X3}(\lambda).
\end{equation}
So $\Delta=E_{X3}-E_{X1}$ is odd in $\lambda$, and the mean of the two levels is even. Let $A$ be the antisymmetric potential at $\lambda=1$. It cannot mix X1 with X3, because they differ under $S$. First-order perturbation theory in the doublet is thus already diagonal:
\begin{equation}
\Delta=\lambda\left(\langle X3|A|X3\rangle-\langle X1|A|X1\rangle\right)+O(\lambda^3).
\label{first}
\end{equation}
This expansion needs the shifts to be small compared with the distance to other levels of the same symmetry.

\subsection*{Six plane waves}

Return to $\mathbf k=(2\pi/a)(0,0,1)$. With $\mathbf K=\mathbf k+\mathbf G$ in units of $2\pi/a$, keep $p_\pm=(0,0,\pm1)$, of kinetic energy $T_1=\frac12(2\pi/a)^2$, and four waves of energy $2T_1$:
\begin{align}
B_1&=(1,1,0),& B_2&=(-1,-1,0),\nonumber\\
C_1&=(1,-1,0),& C_2&=(-1,1,0).
\end{align}
Write $s_n=V_S(n)$ and $\alpha_n=\lambda V_A(n)$, where $n$ is $G^2$ in units of $(2\pi/a)^2$. The matrix element between $\mathbf K$ and $\mathbf K'$ is $V(\mathbf K-\mathbf K')$, and $\mathbf G\cdot\boldsymbol\tau$ is $\pi/4$ times the sum of the components of $\mathbf G$. For example, $p_+-B_1=(-1,-1,1)$ has component sum $-1$ and gives $(s_3-i\alpha_3)/\sqrt2$. All the elements with $n=3$ are
\begin{align}
\langle p_+|V|B_1\rangle&=-\langle p_+|V|B_2\rangle=(s_3-i\alpha_3)/\sqrt2,\nonumber\\
\langle p_+|V|C_1\rangle&=\langle p_+|V|C_2\rangle=(s_3+i\alpha_3)/\sqrt2,\nonumber\\
\langle p_-|V|B_1\rangle&=-\langle p_-|V|B_2\rangle=-(s_3+i\alpha_3)/\sqrt2,\nonumber\\
\langle p_-|V|C_1\rangle&=\langle p_-|V|C_2\rangle=(s_3-i\alpha_3)/\sqrt2.
\end{align}
Thus $p_\pm$ couple only to
\begin{equation}
b=(B_1-B_2)/\sqrt2,\qquad c=(C_1+C_2)/\sqrt2,
\end{equation}
with
\begin{align}
\langle p_+|V|b\rangle&=s_3-i\alpha_3,&\langle p_+|V|c\rangle&=s_3+i\alpha_3,\nonumber\\
\langle p_-|V|b\rangle&=-(s_3+i\alpha_3),&\langle p_-|V|c\rangle&=s_3-i\alpha_3.
\end{align}

Next come the elements among equals. The difference $B_1-B_2=(2,2,0)$ gives $-s_8$, and $C_1-C_2=(2,-2,0)$ gives $+s_8$. Both $b$ and $c$ therefore have energy $2T_1+s_8$. The differences $B_1-C_j$ have component sum $2$ and give $i\alpha_4$; $B_2-C_j$ have sum $-2$ and give $-i\alpha_4$. Hence
\begin{equation}
\langle p_+|V|p_-\rangle=i\alpha_4,\qquad
\langle b|V|c\rangle=\tfrac12(4i\alpha_4)=2i\alpha_4 .
\end{equation}
The remaining combinations, $(B_1+B_2)/\sqrt2$ and $(C_1-C_2)/\sqrt2$, have energy $2T_1-s_8$. Their mutual element is $\frac12(i-i-i+i)\alpha_4=0$, and the same cancellation removes their elements with $b$ and $c$. They are the X5 pair.

For $\sigma=\pm1$ define
\begin{equation}
u_\sigma=(p_+-i\sigma p_-)/\sqrt2,\qquad w_\sigma=(b-i\sigma c)/\sqrt2 .
\end{equation}
They diagonalize the two couplings just found, with energies $T_1+\sigma\alpha_4$ and $2T_1+s_8+2\sigma\alpha_4$. Their mutual element is
\begin{align}
\langle u_\sigma|V|w_{\sigma'}\rangle=\tfrac12\big[&(1+\sigma\sigma')(s_3-i\alpha_3)\nonumber\\
&-i(\sigma+\sigma')(s_3+i\alpha_3)\big].
\end{align}
It vanishes for $\sigma'=-\sigma$. For $\sigma'=\sigma$ it equals
\begin{equation}
(s_3-i\alpha_3)-i\sigma(s_3+i\alpha_3)=(1-i\sigma)(s_3+\sigma\alpha_3),
\end{equation}
of modulus $\sqrt2\,|s_3+\sigma\alpha_3|$. At the cation $u_\sigma$ and $w_\sigma$ are both proportional to $1+\sigma$, so $\sigma=-1$ is X1 and $\sigma=+1$ is X3. Each $2\times2$ block has the roots
\begin{align}
E_\sigma^\mp&=\tfrac12(3T_1+s_8+3\sigma\alpha_4)\mp R_\sigma,\nonumber\\
R_\sigma^2&=\tfrac14(T_1+s_8+\sigma\alpha_4)^2+2(s_3+\sigma\alpha_3)^2 .
\label{roots}
\end{align}
The upper sign belongs to the valence pair, the lower to the conduction pair.

\subsection*{Why the two pairs behave differently}

Let $D=T_1+s_8$ and $R_0=\sqrt{D^2/4+2s_3^2}$. Differentiating $R_\sigma^2$ at $\lambda=0$ and dividing by $2R_0$ gives
\begin{equation}
\left.\frac{dR_\sigma}{d\lambda}\right|_0=\sigma\,\frac{DV_A(4)/4+2s_3V_A(3)}{R_0}.
\end{equation}
Subtracting the $\sigma=-1$ root from the $\sigma=+1$ root doubles each odd term:
\begin{equation}
\left.\frac{d\Delta}{d\lambda}\right|_0=V_A(4)\left(3\mp\frac{D}{2R_0}\right)\mp\frac{4s_3V_A(3)}{R_0}.
\label{slope}
\end{equation}
Here $s_3$ is negative. In the valence pair (upper sign) both contributions are positive. In the conduction pair the second one is negative.

The reason is level repulsion. For X1 the coupling has modulus $\sqrt2|s_3-\alpha_3|$, which grows with $\lambda$; for X3 it shrinks. Stronger coupling pushes the valence X1 down and the conduction X1 up. The part with $V_A(4)$ instead lowers both X1 levels relative to X3. The two effects help each other below and oppose each other above.

\subsection*{Numbers for GaAs}

As model inputs I take the rounded form factors below, in hartree, and set $a=10.68$ bohr, close to the measured lattice constant of GaAs, about $5.65$~\AA:
\begin{align}
V_S(3),V_S(8),V_S(11)&=-0.115,\ 0.005,\ 0.030,\nonumber\\
V_A(3),V_A(4),V_A(11)&=0.035,\ 0.025,\ 0.005.
\end{align}
All energies below are in hartree unless marked. With $T_1=0.1731$ one has $D=0.1781$ and
\begin{equation}
R_0=\sqrt{0.0079+0.0265}=0.185 .
\end{equation}
Equation~\eqref{slope} then gives, with the $V_A(4)$ part first,
\begin{align}
\text{valence:}&\quad 0.0630+0.0868=0.150,\nonumber\\
\text{conduction:}&\quad 0.0870-0.0868=0.0002.
\end{align}
The valence slope is three times your estimate, while the conduction slope almost vanishes. At $\lambda=1$ the lower roots of Eq.~\eqref{roots} are
\begin{align}
E_{X1}&=0.2246-\sqrt{0.0059+0.0450}=-0.001,\nonumber\\
E_{X3}&=0.2996-\sqrt{0.0103+0.0128}=0.148,
\end{align}
a splitting of $0.149$. The upper roots differ by only $0.0015$.

For a better basis I diagonalized the matrix with all plane waves of $K^2\le20.6\,(2\pi/a)^2$, which are 92 waves at X. With the $\lambda=0$ states of this basis, Eq.~\eqref{first} can be evaluated separately for $G^2=3,4,11$:
\begin{align}
\text{valence:}&\quad 0.0798+0.0685+0.0030=0.151,\nonumber\\
\text{conduction:}&\quad -0.0518+0.0536+0.0077=0.0095.
\end{align}
The near-cancellation of the first two conduction terms persists, and most of what is left comes from $V_A(11)$, which six waves do not contain. Six waves therefore fail for the conduction splitting; they also overestimate the size of its two large terms, $0.087$ against about $0.05$. Their close agreement for the valence slope, $0.150$ against $0.151$, is partly a compensation: their $V_A(3)$ term is too large by $0.007$, their $V_A(4)$ term is too small by $0.0055$, and the $V_A(11)$ term of $0.003$ is missing.

The next table follows both splittings in the larger basis. Its last column is
\begin{equation}
g(\lambda)=\min_{\mathbf k}E_2(\mathbf k)-\max_{\mathbf k}E_1(\mathbf k),
\end{equation}
the gap between bands 1 and 2 in the whole zone. I found the extrema on a grid of spacing $\frac18(2\pi/a)$ in the irreducible wedge, followed by a local search with steps down to $\frac1{64}(2\pi/a)$.
\begin{center}
\begin{tabular}{cccc}
$\lambda$ & $\Delta$ valence & $\Delta$ conduction & $g$\\
0 & 0 & 0 & $-0.003$\\
0.25 & 0.038 & 0.002 & 0.035\\
0.50 & 0.075 & 0.005 & 0.073\\
0.75 & 0.112 & 0.008 & 0.111\\
1 & 0.149 & 0.011 & 0.148
\end{tabular}
\end{center}
The valence splitting stays nearly linear: at $\lambda=1$ the first-order value differs from the full one by less than 2\% of the latter. It ends at about 4 eV, the conduction splitting at about 0.3 eV.

Measured from the valence top at $\Gamma$ for the same $\lambda$, the valence doublet starts at $-0.303$ and ends as X1 at $-0.373$ and X3 at $-0.224$. The conduction doublet starts at $0.043$ and ends as X1 at $0.065$ and X3 at $0.076$. On this scale the mean of the conduction pair rises by $0.028$, more than twice its splitting of $0.011$.

The conduction result is fragile. Since the first-order term from $V_A(4)$ is $0.0536$, changing that form factor by 10\% changes the splitting by about $0.005$, half its value. The same change moves the valence splitting at $\lambda=1$ by about $0.0066$, or 4\%.

\subsection*{When the valence-band gap opens}

At X the gap between bands 1 and 2 is the valence splitting, and it opens linearly from $\lambda=0$. A gap in the density of states needs more: every energy of band 2 must lie above every energy of band 1.

At $\lambda=0$ the two bands coincide along X--W, but their common energy is not constant there. In the larger basis W lies above X by $w=0.00335$. Band 1 therefore reaches at least $E(W)$, while band 2 comes down at least to $E(X)$, so
\begin{equation}
g(0)\le E(X)-E(W)=-w<0 .
\end{equation}
The search finds the top of band 1 at W and the bottom of band 2 at X, so here $g(0)=-w$.

For small $\lambda$ each pair separates about its mean. With splittings $\Delta_X$ and $\Delta_W$,
\begin{equation}
g(\lambda)\simeq-w+\tfrac12(\Delta_X+\Delta_W).
\end{equation}
The shifts of the means are dropped. They are of order $\lambda^2$, because inversion combined with time reversal makes the spectrum at each $\mathbf k$ even in $\lambda$. If the pair at W opens at the same rate as the pair at X, the gap appears at
\begin{equation}
\lambda_c\simeq\frac{w}{0.151}=\frac{0.00335}{0.151}=0.022 .
\end{equation}
The pair at W in fact opens about 5\% faster, at $0.1585$ per unit $\lambda$; the mean rate $0.155$ leads to the same rounded value. Solving $g(\lambda_c)=0$ by bracketed root finding, without any such assumption, also gives $0.022$. The extrema are still at W and X, and the local splitting at X is already $0.0033$.

So for $0<\lambda<\lambda_c$ bands 1 and 2 are separated at X, yet their energy ranges overlap and there is no gap in the density of states. Beyond $\lambda_c$ the gap grows slightly faster than the splitting at X, whose lead shrinks from $0.0033$ to $0.0010$, and reaches $0.148$, about 4 eV, at $\lambda=1$. It stays slightly smaller than that splitting because the top of band 1 is at W and not at X.

These values belong to the local model with fixed $a$ and fixed symmetric form factors. Spin--orbit coupling, nonlocal terms and the small structural difference between the two crystals are left out. The value of $\lambda_c$ depends directly on the small energy $w$, which can make it sensitive to the inputs: with the extrema taken at W and X, reducing the size of $V_S(3)$ by 10\% raises $\lambda_c$ by about 30\%, but lowers the gap at $\lambda=1$ by only about 5\%. Raising the cutoff to $K^2\le55.6\,(2\pi/a)^2$ changes $w$ to $0.00342$ and, with the extrema taken at W and X, leaves $\lambda_c$ at $0.022$. A larger basis moves the X levels, measured from the valence top, by about $0.0004$ or less, and the opening rates at X and W by about $0.0002$ or less.

Numbers in the example were calculated in double precision.
